**Question**

I am adding screened exchange to a PAW code by replacing 1/t with erfc(ωt)/t in all three PAW terms. The compensation charge n̂ cancels every multipole moment of n¹ − ñ¹ for each pair density. I assumed that a charge confined to a sphere with no multipole moments cannot interact with anything outside, whatever the kernel, so that the decomposition stays valid. Is that right? If it is not, how does the error scale with ω r_c, and how large is it at the HSE06 screening?

**Answer**

It is not right. Plain multipole moments silence a confined charge for kernels a + b/t and for no others, and for erfc no choice of n̂ silences a nonzero charge.

Conventions: Rydberg units, e² = 2, lengths in bohr, real orbitals and real harmonics Y_lm, and (a|b) = e²∫∫ a(r)K(|r−r'|)b(r'). The kernels are K_SR = erfc(ωt)/t = 1/t − K_LR and K_LR = erf(ωt)/t.

*What PAW drops.* Take one sphere of radius r_c, partial waves complete inside it (ñ = ñ¹, n = n¹ there) and one-centre densities cut at r_c. Define Δ = n¹ − ñ¹ − n̂, which vanishes outside. Then n = ñ + n̂ + Δ and n¹ = ñ¹ + n̂ + Δ, and bilinearity gives

(n|n) = (ñ+n̂|ñ+n̂) + 2(Δ|ñ+n̂) + (Δ|Δ)
(n¹|n¹) − (ñ¹+n̂|ñ¹+n̂) = 2(Δ|ñ¹+n̂) + (Δ|Δ)

PAW keeps (ñ+n̂|ñ+n̂) plus the second line. Subtracting,

(n|n) − PAW = 2(Δ|ñ − ñ¹)

and ñ − ñ¹ is the density outside the sphere. With several spheres the same algebra gives Σ_A 2(Δ_A|ñ − ñ¹_A + Σ_{B≠A} n̂_B) + Σ_{A≠B}(Δ_A|Δ_B). Every dropped term needs the potential of Δ at r > r_c.

*Radial kernel.* Expand K in Legendre polynomials of μ, the cosine between r and s, and use the addition theorem Σ_m Y_lm(r̂)Y_lm(ŝ) = (2l+1)P_l(μ)/4π:

K(|r−s|) = Σ_lm K_l(r,s) Y_lm(r̂)Y_lm(ŝ),  K_l = 2π∫K P_l dμ

For Δ = f(s)Y_lm, orthogonality leaves V = e²Y_lm∫f(s)s²K_l(r,s)ds. Define M_n = ∫f s^{n+2}ds. For r > s the generating function 1/t = Σ s^l r^{−l−1}P_l and ∫P_l²dμ = 2/(2l+1) give K_l = 4π s^l r^{−l−1}/(2l+1). The kernel factorizes, V ∝ M_l, and the single condition M_l = 0 suffices.

*Which kernels work.* Let K be twice continuously differentiable for t > 0 and demand silence for every sphere radius. Two concentric uniform shells of charge +1 and −1 have no monopole, and no higher moments by symmetry. Silence means that the average of K(|r−s|) over a shell of radius s < r is independent of s. Taylor expansion in s, with the angular averages ⟨s_i⟩ = 0 and ⟨s_i s_j⟩ = s²δ_ij/3, gives

average = K(r) + (s²/6)∇²K(r) + …

so ∇²K = (tK)''/t = 0 and K = a + b/t. Conversely, a couples to the total charge, which is the l = 0 moment, and b/t to M_l. Yukawa, K = e^{−κt}/t, has ∇²K = κ²K and leaks with plain moments. It can be repaired: as a function of s it solves (∇²−κ²)K = 0 for s < r, whose regular radial solution is the modified spherical Bessel function i_l(κs). Hence K_l = i_l(κs) × (function of r), and ∫f i_l(κs)s²ds = 0 silences the charge.

*The erfc potential.* With M_l = 0 the 1/t part vanishes outside, so V_SR = −V_LR there. The same 1/t argument shows that the leak of the erf kernel is equal and opposite. Since erf(ωt)/t is finite at t = 0 and d²erf(ωt)/dt² = −(4ω³t/√π)e^{−ω²t²},

∇²K_LR = −4π (ω/√π)³ e^{−ω²t²}

The normalized Gaussian transforms to e^{−q²/4ω²} and ∇² to −q², so K_LR(q) = 4π e^{−q²/4ω²}/q². The expansion e^{iq·r} = 4πΣ i^l j_l(qr)Y_lm(q̂)Y_lm(r̂) gives

Δ(q) = 4π(−i)^l Y_lm(q̂)F_l(q),  F_l = ∫f j_l(qs)s²ds

In V_LR = e²(2π)^{−3}∫d³q e^{iq·r}K_LR(q)Δ(q) the angular integral yields 4π i^l j_l(qr)Y_lm(r̂). The phases cancel, q² cancels against 1/q², and (4π)³/(2π)³ = 8:

V_LR = 8e²Y_lm ∫dq j_l(qr) e^{−q²/4ω²} F_l(q)

Insert j_l(z) = Σ_k (−1)^k z^{l+2k}/[2^k k!(2l+2k+1)!!]. The k = 0 term carries M_l = 0, so set k = n+1:

F_l = −Σ_{n≥0} (−1)^n q^{l+2n+2} M_{l+2n+2}/[2^{n+1}(n+1)!(2l+2n+3)!!]

Because |M_p| ≤ r_c^p∫|f|s²ds, the absolute series is bounded by a constant times e^{qr_c}, which the Gaussian dominates, so sum and integral may be exchanged. Let a = 1/4ω², D = (1/r)d/dr, x = r²/4a = ω²r², and I_n = ∫q^{l+2n+2}j_l(qr)e^{−aq²}dq. From ∫₀^∞cos(qr)e^{−aq²}dq = ½√(π/a)e^{−x} and q²j_0(qr) = −D cos(qr), with D e^{−x} = −e^{−x}/2a, the l = 0 integral is √π e^{−x}/4a^{3/2}. Rayleigh's formula q^l j_l(qr) = (−r)^l D^l j_0(qr) adds a factor r/2a per power of l:

I_0 = √π r^l e^{−x}/(2^{l+2}a^{l+3/2})

Each further q² is −d/da = y²d/dy with y = 1/a. On a power y^p both (y²d/dy)^n h and y^{n+1}(d/dy)^n(y^{n−1}h) give p(p+1)…(p+n−1)y^{p+n}, so they are equal. For h = y^{l+3/2}e^{−yr²/4}, Rodrigues' formula (d/dx)^n(x^{n+α}e^{−x}) = n! x^α e^{−x}L_n^α(x) with α = l+½ gives I_n = I_0 n! y^n L_n^{l+1/2}(x). With y = (2ω)² and n!/(n+1)! = 1/(n+1),

−V_LR = 8√π e²Y_lm r^l e^{−x} Σ_n (−1)^n M_{l+2n+2}(2ω)^{2l+2n+3}L_n^{l+1/2}(x)/[2^{l+n+3}(n+1)(2l+2n+3)!!]

This holds at all r, and equals V_SR for r > r_c. For n = 0, 8·2^{2l+3}/2^{l+3} = 2^{l+3}:

V_SR ≈ e²√π 2^{l+3} ω^{2l+3} M_{l+2} r^l e^{−x} Y_lm/(2l+3)!!

The ratio of the n = 1 term to this one, with L_1 = l+3/2−x, is

δ = −(2ω)²(M_{l+4}/M_{l+2})L_1/[2·2·(2l+5)] = −ω²(M_{l+4}/M_{l+2})(l+3/2−x)/(2l+5)

The leading form therefore needs ωr_c ≪ 1, x ≪ 1/(ωr_c)², and M_{l+2} not accidentally small against M_{l+4}/r_c².

For l = 0 put Q₂ = ∫Δ r²d³r = √(4π)M₂, so Y₀₀M₂ = Q₂/4π and

V_SR ≈ C e^{−x},  C = 2e²ω³Q₂/(3√π)

This is minus V_LR, the potential of a neutral charge seen through Gaussian smearing of width 1/ω: the smearing carries the positive and negative shells of Δ out of the sphere by unequal amounts.

*Power counting.* Write M_{l+2} = m r_c^{l+2}, with m a charge. Then ω^{2l+3}M_{l+2}r^l = (m/r_c)(ωr_c)^{l+3}(ωr)^l. The leak in units of e²m/r_c is (ωr_c)^{2l+3} at r ≈ r_c and (ωr_c)^{l+3} at fixed ωr. If n̂ also cancels M_{l+2}, the series starts at n = 1 and gains two powers. The numerical check below tests this by real-space quadrature of erfc itself, for f = s^l(1−s²)²(1−βs²) with r_c = 1 bohr. For l = 0, 1, 2 the powers of ω are 2.987, 4.986, 6.986 at r_c, then 2.999, 3.998, 4.997 at ωr = 1, and 4.915, 6.924, 8.933 with two moments matched, which takes an additional s⁴ term in the last factor of f. In the first set, taken between ω = 0.1 and 0.05 bohr⁻¹, e^{−x} alone shifts the power by −(0.01−0.0025)/ln 2 = −0.011.

*No finite repair.* Let f have arbitrary moments and suppose V_SR = 0 for r > r_c; each lm component must vanish separately. Then the radial part v(r) of V_LR equals 4πe²M_l r^{−l−1}/(2l+1) there. The integral for v is entire in r, since |j_l(qr)| ≤ e^{q|r|}, F_l is bounded and the Gaussian dominates. So r^{l+1}v(r) is entire and constant on an interval, hence constant everywhere, and r = 0 makes the constant zero. Then v ≡ 0, the Fourier transform e^{−q²/4ω²}F_l/q² vanishes, F_l ≡ 0 and f = 0. The numerical counterpart is the map from 12 inner shells to 12 outer points: its second singular value relative to the first is at rounding level for Coulomb and Yukawa, while erfc at ωr_c = 1 gives 4.0×10⁻², 1.2×10⁻³, 2.8×10⁻⁵ for the next three.

*The energy has no single power.* It depends on the partner; take l = 0.

A partner of charge q_out lying within r ≪ 1/ω gives C q_out, order ω³.

A second moment-free l = 0 sphere at distance R samples the shell average above, giving (Q₂'/6)∇²V. With ∇²e^{−ω²r²} = (4ω⁴r²−6ω²)e^{−ω²r²} and X = ω²R²,

(Δ_A|Δ_B) ≈ −2e²ω⁵Q₂Q₂'(1−2X/3)e^{−X}/(3√π)

For two model charges at R = 2.5 bohr and ω = 0.1 bohr⁻¹ this is −7.26×10⁻⁹ Ry against −7.21×10⁻⁹ Ry by quadrature.

A uniform partner needs ∫V d³r. For small q, j_0(qs) = 1 − q²s²/6 gives Δ(q) = −q²Q₂/6, so ∫(−V_LR)d³r over all space is e²·4π·Q₂/6. The part inside the sphere is C·4πr_c³/3 at leading order. Dividing one by the other,

∫_{r>r_c}V_SR d³r = (2π/3)e²Q₂[1 − 4(ωr_c)³/(3√π) + O((ωr_c)⁵)]

The bracket at ωr_c = 0.1 is 0.999248 against 0.999254 by quadrature. It tends to 1 as ω → 0, although the Coulomb result is zero: the amplitude falls as ω³ while the volume grows as ω⁻³.

A plane-wave partner of wave vector q picks, over all space, −e²K_LR(q)Δ(q) ≈ (2π/3)e²Q₂e^{−q²/4ω²} for qr_c ≪ 1. The part inside the sphere, C·4πr_c³/3, must again be removed, so the exterior value is (2π/3)e²Q₂[e^{−q²/4ω²} − 4(ωr_c)³/(3√π)], where the second term is not damped by the Gaussian. At ωr_c = 0.1 it dominates beyond qr_c ≈ 0.54; at ωr_c = 0.22 the crossover would lie near qr_c ≈ 1, outside the range of this formula. With ωr_c = 0.1 and in units of (2π/3)e²Q₂, at q = 2ω quadrature gives 0.3666 against 0.3671 from the bracket. For plane-wave-like pair densities normalized in a volume Ω, the exchange sum (1/Ω)Σ_q becomes

∫d³q/(2π)³ e^{−q²/4ω²} = π^{3/2}(2ω)³/8π³ = ω³/π^{3/2}

and (2π/3)e²Q₂ω³/π^{3/2} = C. This is the all-space part. The interior term, summed over the occupied partners, is also proportional to ω³ and is subtracted from it, which leaves the power but can change the coefficient strongly: for the k = 0 state of a Fermi sphere of radius k_F at fixed Q₂ it is multiplied by about 0.56 at k_F r_c = 2 and changes sign near k_F r_c = 2.9. The ω³ law returns, provided the mesh resolves ω and Q₂ and the occupations vary little over |q| ≲ 2ω. On a mesh much coarser than 2ω the q = 0 term (2π/3)e²Q₂/Ω survives instead.

*Argon atom.* The test case is the 3s3p valence exchange of free Ar with RHF/cc-pVTZ orbitals: nonrelativistic, uncorrelated, finite basis, not relaxed in the screened functional. I chose r_c = 2 bohr, pseudo-orbitals r^l(c₀+c₁r²+c₂r⁴) matched through the second derivative, and n̂ ∝ r^L(1−r²/r_c²)². The reference is the same exchange sum from analytic Gaussian integrals. The cut at r_c matters: with ñ¹ continued so that ñ¹ = ñ everywhere, a free atom would show no error.

For a closed shell E_x = −½Σ_σΣ_ij(n_ij|n_ij) = −Σ_ij(n_ij|n_ij). Expand Y_lm Y_l'm' = ΣG Y_LM. The kernel is diagonal in LM, so each channel has weight w = Σ_{mm'M}G². Writing G² as a double angular integral and applying the addition theorem three times gives (2l+1)(2l'+1)(2L+1)/(4π)³ times 8π²∫P_lP_l'P_L dμ:

w = (2l+1)(2l'+1)(2L+1)∫P_lP_l'P_L dμ/8π

The integrals 2, 2/3, 2/3, 4/15 give 1/4π (ss), 2×3/4π (sp and ps), 3/4π (pp, L = 0) and 6/4π (pp, L = 2). With f = R_aR_b − R̃_aR̃_b − n̂ and the leading potential,

δE_x = E_ref − E_PAW ≈ −2Σ w A_L M_{L+2} I_L
A_L = e²√π 2^{L+3}ω^{2L+3}/(2L+3)!!,  I_L = ∫_{r>r_c} r^{L+2}R_aR_b e^{−x}dr

With the Coulomb kernel the reference and PAW both give −6.74663743 Ry. At the HSE06 value ω = 0.11 bohr⁻¹, ωr_c = 0.22, one has A₀ = 2×1.77245×8×0.11³/3 = 0.012582 and A₁ = 2×1.77245×16×0.11⁵/15 = 6.090×10⁻⁵, so

ss: −2×0.07958×0.012582×0.07643×0.13188 = −2.018×10⁻⁵ Ry
pp, L=0: −2×0.23873×0.012582×(−0.03229)×0.24570 = +4.766×10⁻⁵ Ry
sp: −2×0.47746×6.090×10⁻⁵×(−0.05678)×0.44111 = +0.146×10⁻⁵ Ry
pp, L=2: +0.005×10⁻⁵ Ry

The sum is 2.90×10⁻⁵ Ry. The true difference is −5.76866081 − (−5.76868931) = 2.85×10⁻⁵ Ry, which direct quadrature of the dropped term reproduces, so the estimate is 1.7% high relative to it. The two L = 0 channels have opposite M₂ and partly cancel, so the leak has no fixed sign. The correction δ can be seen in the 3s3s potential at r_c: δ = −0.0121×(0.16334/0.07643)×(1.5−0.0484)/5 = −0.0075, and the ratio of direct to leading value is 7.2366/7.2910 = 1 − 0.0075.

Relative to the screened valence exchange the leak is 5×10⁻⁶. Times the exchange fraction 0.25 it is 0.097 meV at fixed orbitals, for this n̂ and these pseudo-orbitals. The figure is a near-cancellation and not a property of the atom: at the same r_c, n̂ ∝ r^L(1−r²/r_c²)^p gives +0.54, −0.19 and −0.38 meV for p = 1, 3 and 4, and with pseudo-orbitals matched only through the first derivative p = 4 gives −0.99 meV. So the size ranges from a few hundredths of a meV to about 1 meV, with either sign. For stronger screening, with p = 2 and the original pseudo-orbitals:

ωr_c = 0.5: direct 2.76×10⁻⁴ Ry, leading 2.96×10⁻⁴ Ry (7% high)
ωr_c = 1: direct 1.39×10⁻³ Ry, leading 1.58×10⁻³ Ry (14% high)

Doubling ω here multiplies the leak by 5, not 8, and the leading formula gives 5.3. Two effects combine: e^{−x} in I_L holds the growth of the partly cancelled L = 0 sum to a factor of about 2.4, while the L = 1 and L = 2 channels, with their higher powers of ω, grow faster and supply about 63% of the leak at ωr_c = 1. The pure power appears at small ω, where the check finds 2.999. For ω → ∞ the exterior potential vanishes, because erfc(ωt) → 0 at every t > 0.

A two-parameter n̂, the same shape times (c₀ + c₁r²), that also cancels M_{L+2} reduces the error to −1.8×10⁻⁷ Ry at ωr_c = 0.22, with power 4.963 at small ω, and to −2.1×10⁻⁵ Ry at ωr_c = 1.

*Bare Coulomb in the one-centre terms.* This variant (B in the output) applies full PAW to 1/t and evaluates the subtracted K_LR part with ñ + n̂ alone. Since K_SR = 1/t − K_LR and E_x carries a minus sign, the first expansion above gives

δE_x = +Σ w[2(Δ|ñ+n̂)_LR + (Δ|Δ)_LR]

Now Δ couples to the whole pair charge, 1 for the L = 0 channels, instead of the 0.142 (3s) and 0.268 (3p) outside. One would expect an error several times larger, but the result is 4.10×10⁻⁵ Ry, or 0.139 meV after the fraction. The cause is the same cancellation, here stronger because both channels meet equal charge. It is special to this n̂: at the same r_c, p = 1 and p = 3 give +1.9 and −0.99 meV, about 3.5 and 5 times the error with erfc in all three terms, so the small value does not show that the variant is harmless. Setting e^{−x} = 1 and keeping L = 0,

−2×0.012582×(0.07958×0.07643 − 0.23873×0.03229) = −2×0.012582×(0.006082 − 0.007709) = 4.09×10⁻⁵ Ry

The omitted terms are of relative order (ωr_c)² = 0.048 per channel, and the agreement in the third digit is accidental: the full L = 0 sum is 3.63×10⁻⁵ Ry, and the sp channel adds 0.46×10⁻⁵ Ry. At ωr_c = 1 the variant errs by 4.6×10⁻³ Ry, 3.3 times the error with erfc in all three terms.

What the check program prints

Only the program's output is given here, without the listing. The quantity labelled "lead rel. error" is direct/lead − 1, so a negative value means that the leading form overestimates the magnitude.

```
MODEL rc = 1 bohr, f = s^l (1-s^2)^2 (1 - beta s^2), M_l = 0
l=0 M_(l+2)=-9.2352e-03; V(rc,w=0.5/bohr) direct -8.10377e-03, lead -8.49878e-03 Ry
l=0 powers of w: at rc 2.987, at w r=1 2.999, two moments matched 4.915
l=0 lead rel. error -8.93e-03 (w=0.2), -2.29e-03 (w=0.1); Yukawa k=0.5 V(1.5) -3.075e-03 Ry
l=1 M_(l+2)=-2.1312e-03; V(rc,w=0.5/bohr) direct -1.82072e-04, lead -1.96126e-04 Ry
l=1 powers of w: at rc 4.986, at w r=1 3.998, two moments matched 6.924
l=1 lead rel. error -1.30e-02 (w=0.2), -3.31e-03 (w=0.1); Yukawa k=0.5 V(1.5) -1.654e-04 Ry
l=2 M_(l+2)=-7.1040e-04; V(rc,w=0.5/bohr) direct -4.24685e-06, lead -4.66966e-06 Ry
l=2 powers of w: at rc 6.986, at w r=1 4.997, two moments matched 8.933
l=2 lead rel. error -1.61e-02 (w=0.2), -4.10e-03 (w=0.1); Yukawa k=0.5 V(1.5) -1.742e-05 Ry
singular values 2-4 / 1, Coulomb: 7.6e-17 7.8e-18 1.2e-32
singular values 2-4 / 1, Yukawa k=1: 1.3e-16 9.3e-17 6.3e-17
singular values 2-4 / 1, erfc w=1: 4.0e-02 1.2e-03 2.8e-05
two l=0 spheres R=2.5 bohr, w=0.1: direct -7.2052e-09, lead -7.2584e-09 Ry, power 4.878
w=0.2: uniform partner / (2pi/3 e2 Q2) 0.994177, formula 0.993982; q=2w wave 0.3599
w=0.1: uniform partner / (2pi/3 e2 Q2) 0.999254, formula 0.999248; q=2w wave 0.3666
exp(-1) = 0.3679; int d3q/(2pi)^3 exp(-q2/4w2), w=0.1: 1.79587e-04 bohr^-3
Ar l=0: c0,c1,c2 = 1.05293 -0.28548 0.02293; charge beyond rc 0.14189 e
Ar l=1: c0,c1,c2 = 0.67889 -0.19782 0.01687; charge beyond rc 0.26764 e
Ar RHF/cc-pVTZ E = -1053.62627 Ry; rc = 2.0 bohr; HSE06 w = 0.110/bohr, fraction 0.25
Coulomb valence Ex: Gaussian -6.74663743, PAW -6.74663743 Ry
ss L=0: w=0.07958 Q_L=0.02288 M_(L+2)=0.07643 M_(L+4)=0.16334 bohr^n
ss L=0: I_out=0.13188 bohr^L; leak direct -2.0036e-05, lead -2.0184e-05 Ry
sp L=1: w=0.47746 Q_L=0.17953 M_(L+2)=-0.05678 M_(L+4)=-0.23950 bohr^n
sp L=1: I_out=0.44111 bohr^L; leak direct 1.4311e-06, lead 1.4565e-06 Ry
pp L=0: w=0.23873 Q_L=0.22807 M_(L+2)=-0.03229 M_(L+4)=-0.12202 bohr^n
pp L=0: I_out=0.24570 bohr^L; leak direct 4.7048e-05, lead 4.7660e-05 Ry
pp L=2: w=0.47746 Q_L=0.27181 M_(L+2)=-0.15456 M_(L+4)=-0.61830 bohr^n
pp L=2: I_out=1.71953 bohr^L; leak direct 5.2463e-08, lead 5.3429e-08 Ry
3s3s V(rc): direct 7.2366e-05, lead 7.2910e-05 Ry
w=0.11 w*rc=0.22: erfc Ex ref -5.76866081, PAW -5.76868931, diff 2.8496e-05 Ry
   leak direct 2.8496e-05, lead 2.8985e-05; variant B 4.0985e-05; two-moment -1.8043e-07 Ry
   (w rc)^2=0.0484, (w rc)^3=0.01065, leak/Ex=-4.94e-06
   times fraction: A 0.0969, B 0.1394, two-moment -0.00061 meV
w=0.25 w*rc=0.50: erfc Ex ref -4.64369552, PAW -4.64397163, diff 2.7612e-04 Ry
   leak direct 2.7612e-04, lead 2.9637e-04; variant B 4.9973e-04; two-moment -6.3216e-06 Ry
w=0.50 w*rc=1.00: erfc Ex ref -3.11890045, PAW -3.12028630, diff 1.3859e-03 Ry
   leak direct 1.3859e-03, lead 1.5849e-03; variant B 4.5854e-03; two-moment -2.1220e-05 Ry
Ar leak powers of w: standard 2.999, two-moment 4.963; 1 Ry = 13.605693 eV
done: every assertion held
```

Numerical values quoted here were computed with a short program.
